**Barrier sensitivity of thermionic and field-emission contacts**

A barrier increase $\delta$ multiplies the specific contact resistivity by $e^{\delta/kT}$ in thermionic emission and, to leading order, by $e^{\delta/E_{00}}$ in field emission. Here $kT$ is the thermal energy and $E_{00}$ is the tunnelling energy set by doping, permittivity and mass. For $\delta=10$ meV, 300 K and $E_{00}=0.12$ eV, the output shows rises of 47.23 and 8.69 percent. The program asserts agreement of the thermionic conductance with a three-dimensional flux calculation, and of the tunnelling exponent and its derivative with quadrature. It also asserts that the full WKB integral approaches the thermionic law as doping falls, and that its field-emission rise stays below the leading law for the heavy-doping example. The wave solver is tested against boundary matching for a rectangular barrier, and its contact results against a finer mesh. For the heavily doped contact, the full WKB rise is about 8.2 percent, while the wave equation, for a metal band 10 eV deep, gives about 7.4 percent without the image force and 7.15 percent with it when the image potential is cut off at the metal band bottom.

## Numerical verification

```python
# Result under test: a barrier increase delta multiplies contact resistivity by
# exp(delta/kT) in thermionic emission and, to leading order, by exp(delta/E00)
# in field emission. E00 = sqrt(4 pi N/(kappa m))/2 in atomic units.
# phi: barrier above Fermi level; xi: bulk Fermi level above band edge;
# bend = phi + xi: band bending; N: donor density; kappa: permittivity;
# m: tunnelling mass. Energies inside functions are in hartree, lengths in bohr.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

EV = sc.e / sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR
CM3 = (BOHR * 100)**3
RHO_UNIT = sc.hbar / sc.e**2 * (BOHR * 100)**2
KB = sc.k / sc.e * EV

T = 300.0
kT = KB * T
phi = 0.60 * EV
delta = 0.010 * EV
E00 = 0.12 * EV
kappa = 11.7
m_light, m_heavy = 0.19, 0.92
metal_depth = 10.0 * EV
valley_gap = 4.0 * EV
N_heavy = kappa * m_light * (2 * E00)**2 / (4 * np.pi)
N_low = 1e16 * CM3
M_light = 4 * np.sqrt(m_light * m_heavy)
M_heavy = 2 * m_light
M_all = M_light + M_heavy


def e00(N, mass):
    return 0.5 * np.sqrt(4 * np.pi * N / (kappa * mass))


def width(bend, N):
    return np.sqrt(2 * kappa * bend / (4 * np.pi * N))


def fermi_level(N, thermal):
    mass = (m_heavy * m_light**2)**(1 / 3)
    factor = 6 * np.sqrt(2) * mass**1.5 / np.pi**2

    def excess(xi):
        top = np.sqrt(max(xi, 0) + 40 * thermal)
        value = quad(lambda u: 2 * u*u * expit((xi - u*u) / thermal),
                     0, top, epsabs=0, epsrel=1e-10)[0]
        return factor * value / N - 1
    return brentq(excess, -0.6 * EV, 0.6 * EV)


def action(E, bend, scale):
    root = np.sqrt(bend - E)
    log_term = np.log((np.sqrt(bend) + root) / np.sqrt(E))
    return (np.sqrt(bend) * root - E * log_term) / scale


def energy_rule(bend, thermal, count):
    x, weight = np.polynomial.legendre.leggauss(count)
    low = bend * (x + 1) / 2
    high = bend + 25 * thermal * (x + 1) / 2
    weights = np.r_[weight * bend / 2, weight * 25 * thermal / 2]
    return np.r_[low, high], weights


def wkb_data(height, N, mass, thermal, xi, count=300):
    bend = height + xi
    E, weight = energy_rule(bend, thermal, count)
    D = np.ones_like(E)
    below = E < bend
    D[below] = np.exp(-action(E[below], bend, e00(N, mass)))
    return E, weight * D * expit((xi - E) / thermal)


def wkb_conductance(height, N, mass, M, thermal, xi):
    return M / (2*np.pi**2) * wkb_data(height, N, mass, thermal, xi)[1].sum()


def percent_rise(conductance):
    return 100 * (conductance(phi) / conductance(phi + delta) - 1)


def image_profile(x, bend, w, with_image, bottom):
    x = max(x, 1e-12)
    value = bend * (1 - x / w)**2
    if with_image:
        value -= (1 / x - 1 / w) / (4 * kappa)
    return max(value, bottom)


def wave_transmission(E, profile, length, mass, bottom, steps):
    # Integrate psi and psi'/mass from the semiconductor to the metal.
    speed = np.sqrt(2 * E / mass)
    psi = np.ones_like(E, dtype=complex)
    current = 1j * speed
    h = -1 / steps

    def slope(t, a, b):
        V = profile(length * t*t)
        jac = 2 * length * t
        return jac * mass * b, jac * 2 * (V - E) * a
    for j in range(steps):
        t = 1 + j * h
        a1, b1 = slope(t, psi, current)
        a2, b2 = slope(t + h/2, psi + h*a1/2, current + h*b1/2)
        a3, b3 = slope(t + h/2, psi + h*a2/2, current + h*b2/2)
        a4, b4 = slope(max(t + h, 0), psi + h*a3, current + h*b3)
        psi = psi + h * (a1 + 2*a2 + 2*a3 + a4) / 6
        current = current + h * (b1 + 2*b2 + 2*b3 + b4) / 6
    metal_speed = np.sqrt(2 * (E - bottom))
    incoming = (psi + current / (1j * metal_speed)) / 2
    return speed / (metal_speed * abs(incoming)**2)


xi = fermi_level(N_heavy, kT)
xi_low = fermi_level(N_low, kT)


def wave_conductance(height, with_image, count=100, steps=800):
    bend = height + xi
    w = width(bend, N_heavy)
    bottom = xi - metal_depth
    E, weight = energy_rule(bend, kT, count)
    D = wave_transmission(
        E, lambda x: image_profile(x, bend, w, with_image, bottom),
        w, m_light, bottom, steps)
    return M_light/(2*np.pi**2) * np.sum(weight * D * expit((xi-E)/kT))


# Thermionic conductance from a three-dimensional k-space flux.
def flux(bias):
    node, weight = np.polynomial.legendre.leggauss(48)
    node, weight = (node + 1) / 2, weight / 2
    total = 0.0
    kinds = [(4, m_light, m_light, m_heavy),
             (2, m_heavy, m_light, m_light)]
    for number, mx, my, mz in kinds:
        start = phi + xi_low - bias
        k0 = np.sqrt(2 * mx * start)
        k1 = np.sqrt(2 * mx * (start + 30 * kT))
        kx = k0 + (k1 - k0) * node
        ymax, zmax = np.sqrt(60*my*kT), np.sqrt(60*mz*kT)
        ky, kz = ymax * node, zmax * node
        energy = (kx[:, None, None]**2/(2*mx)
                  + ky[None, :, None]**2/(2*my)
                  + kz[None, None, :]**2/(2*mz))
        occupied = expit((xi_low - energy) / kT)
        integral = np.einsum("i,j,k,ijk", weight*kx/mx, weight, weight,
                             occupied)
        total += number * 8*(k1-k0)*ymax*zmax*integral / (2*np.pi)**3
    return total


step = 1e-3 * kT
G_flux = (flux(step) - flux(-step)) / (2 * step)
G_te = M_all * kT * np.exp(-phi / kT) / (2 * np.pi**2)
assert abs(G_flux / G_te - 1) < 1e-4

# Tunnelling exponent by quadrature, its derivative, and the SI form of E00.
def action_quad(E, bend):
    w = width(bend, N_heavy)
    turn = w * (1 - np.sqrt(E / bend))
    return 2 * quad(lambda x: np.sqrt(max(
        0, 2*m_light*(bend*(1-x/w)**2-E))), 0, turn,
        epsabs=1e-11, epsrel=1e-10)[0]


for energy in (0.03 * EV, xi, 0.3 * EV):
    direct = action_quad(energy, phi + xi)
    assert abs(direct / action(energy, phi + xi, E00) - 1) < 1e-6
    h = 1e-3 * EV
    slope_direct = (action_quad(energy, phi+xi+h)
                    - action_quad(energy, phi+xi-h)) / (2*h)
    slope_formula = np.sqrt(1 - energy/(phi+xi)) / E00
    assert abs(slope_direct / slope_formula - 1) < 1e-4
S_edge = action_quad(0, phi)
assert abs(S_edge / (phi / E00) - 1) < 1e-7
E00_si = sc.hbar/2 * np.sqrt(N_heavy/CM3*1e6
                           / (m_light*sc.m_e*kappa*sc.epsilon_0))
assert abs(E00_si / (E00/EV) - 1) < 1e-6

te = 100 * np.expm1(delta / kT)
fe = 100 * np.expm1(delta / E00)
fe_direct = 100 * np.expm1(action_quad(0, phi+delta) - S_edge)
assert abs(fe_direct - fe) < 1e-4
assert round(te) == 47 and round(fe) == 9

# The full energy integral approaches the thermionic law as doping falls.
def light_doping_rise(N):
    level = fermi_level(N, kT)
    return percent_rise(lambda p: wkb_conductance(
        p, N, m_light, M_light, kT, level))


low_densities = np.array([1e16, 1e14, 1e12]) * CM3
low_rises = np.array([light_doping_rise(N) for N in low_densities])
departures = abs(low_rises - te)
assert np.all(np.diff(departures) < 0) and departures[-1] < 0.1
low_rise = low_rises[0]


# Tunnelling just below the top explains the departure at the example doping.
def near_top_conductance(height):
    bend = height + xi_low
    scale = e00(N_low, m_light)
    depth = (1.5 * scale * np.sqrt(bend))**(2 / 3)
    extra = quad(lambda d: np.exp(d/kT - (d/depth)**1.5),
                 0, 12*depth, epsabs=0, epsrel=1e-9)[0]
    return M_light/(2*np.pi**2)*np.exp(-height/kT)*(kT + extra)


near_top_rise = percent_rise(near_top_conductance)
assert abs(near_top_rise - low_rise) < 0.05
low_gain = (wkb_conductance(phi, N_low, m_light, M_light, kT, xi_low)
            / (M_light*kT*np.exp(-phi/kT)/(2*np.pi**2)))


# Heavy doping: averaging rule and upper bound.
def heavy_conductance(p):
    return wkb_conductance(p, N_heavy, m_light, M_light, kT, xi)


full_rise = percent_rise(heavy_conductance)
E, contribution = wkb_data(phi, N_heavy, m_light, kT, xi)
sensitivity = np.sum(contribution * np.sqrt(np.maximum(
    0, 1 - E/(phi+xi)))) / contribution.sum() / E00
h = 1e-4 * EV
sensitivity_fd = np.log(heavy_conductance(phi-h)
                       / heavy_conductance(phi+h)) / (2*h)
assert abs(sensitivity_fd / sensitivity - 1) < 1e-4
assert 0 < full_rise < fe
mean_energy = np.sum(contribution * E) / contribution.sum() - xi

# Wave solver against the four boundary equations of a rectangular barrier.
barrier, length, energy, bottom = 0.5*EV, 2*NM, 0.1*EV, -10*EV
k = np.sqrt(2 * (energy - bottom))
q = np.sqrt(2 * m_light * energy)
decay = np.sqrt(2 * m_light * (barrier - energy))
up, down = np.exp(decay*length), np.exp(-decay*length)
matrix = np.array([[1, -1, -1, 0],
                   [-1j*k, -decay/m_light, decay/m_light, 0],
                   [0, up, down, -1],
                   [0, decay*up, -decay*down, -1j*q]])
amplitude = np.linalg.solve(matrix, np.array([-1, -1j*k, 0, 0]))[3]
D_match = abs(amplitude)**2 * q / m_light / k
D_wave = wave_transmission(np.array([energy]), lambda x: barrier,
                           length, m_light, bottom, 800)[0]
assert abs(D_wave / D_match - 1) < 1e-5

wave_rise = percent_rise(lambda p: wave_conductance(p, False))
image_rise = percent_rise(lambda p: wave_conductance(p, True))
wave_fine = percent_rise(lambda p: wave_conductance(p, False, 200, 1600))
image_fine = percent_rise(lambda p: wave_conductance(p, True, 200, 1600))
wave_shift = abs(wave_fine - wave_rise)
image_shift = abs(image_fine - image_rise)
assert max(wave_shift, image_shift) < 0.05

# Image lowering: numerical barrier maximum against the interface-field law.
def lowering(bend, N):
    w = width(bend, N)
    result = minimize_scalar(
        lambda x: -image_profile(x, bend, w, True, -10*EV),
        bounds=(1e-4*w, 0.5*w), method="bounded",
        options={"xatol": 1e-7*w})
    return bend + result.fun, result.x


low_bend = phi + xi_low
drop_low, _ = lowering(low_bend, N_low)
field_low = 2 * low_bend / width(low_bend, N_low)
assert abs(drop_low / np.sqrt(field_low / kappa) - 1) < 0.03
drop_after, _ = lowering(low_bend + delta, N_low)
te_image = 100 * np.expm1((delta - drop_after + drop_low) / kT)
drop_heavy, peak_x = lowering(phi + xi, N_heavy)

# Nonparabolic decay at the band edge and its derivative.
def two_band_action(height):
    w = width(height, N_heavy)

    def integrand(x):
        V = height * (1 - x/w)**2
        return 2 * np.sqrt(2*m_light*V*(1-V/valley_gap))
    return quad(integrand, 0, w, epsabs=1e-12, epsrel=1e-11)[0]


two_band_rise = 100*np.expm1(two_band_action(phi+delta)-two_band_action(phi))
h = 1e-3 * EV
two_band_slope = (two_band_action(phi+h)-two_band_action(phi-h))/(2*h)
assert abs(two_band_slope*E00/np.sqrt(1-phi/valley_gap)-1) < 1e-4


def six_valley_conductance(p):
    return (heavy_conductance(p)
            + wkb_conductance(p, N_heavy, m_heavy, M_heavy, kT, xi))


six_rise = percent_rise(six_valley_conductance)
heavy_share = 100 * (1-heavy_conductance(phi)/six_valley_conductance(phi))
kT_hot = KB * 400
xi_hot = fermi_level(N_heavy, kT_hot)
hot_rise = percent_rise(lambda p: wkb_conductance(
    p, N_heavy, m_light, M_light, kT_hot, xi_hot))
bend = phi + xi
w = width(bend, N_heavy)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", T, "K")
show("Barrier", phi/EV, "eV")
show("Barrier increase", delta/EV, "eV")
show("Thermal energy", kT/EV, "eV", ".5f")
show("Given E00", E00/EV, "eV")
show("E00/kT", E00/kT)
show("Relative permittivity", kappa)
show("Light mass", m_light, "electron masses")
show("Heavy mass", m_heavy, "electron masses")
show("Heavy doping", N_heavy/CM3, "cm^-3")
show("Light doping", N_low/CM3, "cm^-3")
show("E00 at light doping", e00(N_low, m_light)/EV, "eV")
show("delta/kT", delta/kT, "", ".5f")
show("delta/E00", delta/E00, "", ".5f")
show("Thermionic resistivity ratio", 1+te/100, "", ".5f")
show("Field-emission resistivity ratio", 1+fe/100, "", ".5f")
show("Thermionic rise", te, "percent", ".2f")
show("Field-emission rise, leading law", fe, "percent", ".2f")
show("Thermionic linear estimate", 100*delta/kT, "percent", ".2f")
show("Field-emission linear estimate", 100*delta/E00, "percent", ".2f")
show("Thermionic change for -10 meV", 100*np.expm1(-delta/kT), "percent")
show("Field change for -10 meV", 100*np.expm1(-delta/E00), "percent")
show("Thermionic resistivity", RHO_UNIT/G_te, "ohm cm2")
show("Thermionic resistivity after", RHO_UNIT/G_te*(1+te/100), "ohm cm2")
for density, rise in zip(low_densities, low_rises):
    show(f"Full WKB rise at {density/CM3:.0e} cm^-3", rise, "percent", ".2f")
show("Near-top estimate at light doping", near_top_rise, "percent", ".2f")
show("Light-doping WKB/thermionic conductance", low_gain)
show("Thermionic rise with image force", te_image, "percent", ".2f")
show("Bulk Fermi level above band edge", xi/EV, "eV")
show("Band-edge tunnel exponent, xi=0", S_edge)
show("Fermi-level tunnel exponent", action(xi, bend, E00))
show("Full WKB resistivity", RHO_UNIT/heavy_conductance(phi), "ohm cm2")
show("Full WKB resistivity after",
     RHO_UNIT/heavy_conductance(phi+delta), "ohm cm2")
show("Full WKB rise", full_rise, "percent", ".2f")
show("Mean tunnelling energy minus Fermi", mean_energy/EV, "eV")
show("Six-valley WKB rise", six_rise, "percent", ".2f")
show("Heavy-valley conductance share", heavy_share, "percent")
show("Thermionic rise at 400 K", 100*np.expm1(delta/kT_hot), "percent")
show("Full WKB rise at 400 K", hot_rise, "percent", ".2f")
show("Metal band depth", metal_depth/EV, "eV")
show("Wave-equation rise, no image", wave_fine, "percent", ".2f")
show("Wave-equation rise, image force", image_fine, "percent", ".2f")
show("Mesh shift, no image", wave_shift, "percentage points", ".2e")
show("Mesh shift, image force", image_shift, "percentage points", ".2e")
show("Wave resistivity, no image",
     RHO_UNIT/wave_conductance(phi, False, 200, 1600), "ohm cm2")
show("Wave resistivity, image force",
     RHO_UNIT/wave_conductance(phi, True, 200, 1600), "ohm cm2")
show("Heavy-doping image lowering", drop_heavy/EV, "eV")
show("Image barrier peak position", peak_x/NM, "nm")
show("Valley direct gap", valley_gap/EV, "eV")
show("Nonparabolic leading rise", two_band_rise, "percent", ".2f")
show("Heavy-doping depletion width", w/NM, "nm")
show("Mean dopant spacing", N_heavy**(-1/3)/NM, "nm")
show("Heavy-doping interface field", 2*bend/w/EV*NM*10, "MV/cm")
print("checks complete")
```

It prints:

```
Temperature: 300 K
Barrier: 0.6 eV
Barrier increase: 0.01 eV
Thermal energy: 0.02585 eV
Given E00: 0.12 eV
E00/kT: 4.642
Relative permittivity: 11.7
Light mass: 0.19 electron masses
Heavy mass: 0.92 electron masses
Heavy doping: 9.286e+19 cm^-3
Light doping: 1e+16 cm^-3
E00 at light doping: 0.001245 eV
delta/kT: 0.38682
delta/E00: 0.08333
Thermionic resistivity ratio: 1.47229
Field-emission resistivity ratio: 1.08690
Thermionic rise: 47.23 percent
Field-emission rise, leading law: 8.69 percent
Thermionic linear estimate: 38.68 percent
Field-emission linear estimate: 8.33 percent
Thermionic change for -10 meV: -32.08 percent
Field change for -10 meV: -7.996 percent
Thermionic resistivity: 13.99 ohm cm2
Thermionic resistivity after: 20.59 ohm cm2
Full WKB rise at 1e+16 cm^-3: 46.65 percent
Full WKB rise at 1e+14 cm^-3: 47.09 percent
Full WKB rise at 1e+12 cm^-3: 47.19 percent
Near-top estimate at light doping: 46.65 percent
Light-doping WKB/thermionic conductance: 1.529
Thermionic rise with image force: 46.48 percent
Bulk Fermi level above band edge: 0.06112 eV
Band-edge tunnel exponent, xi=0: 5
Fermi-level tunnel exponent: 4.301
Full WKB resistivity: 4.842e-08 ohm cm2
Full WKB resistivity after: 5.238e-08 ohm cm2
Full WKB rise: 8.18 percent
Mean tunnelling energy minus Fermi: 0.01034 eV
Six-valley WKB rise: 8.20 percent
Heavy-valley conductance share: 0.2089 percent
Thermionic rise at 400 K: 33.66 percent
Full WKB rise at 400 K: 8.03 percent
Metal band depth: 10 eV
Wave-equation rise, no image: 7.36 percent
Wave-equation rise, image force: 7.15 percent
Mesh shift, no image: 4.04e-06 percentage points
Mesh shift, image force: 3.90e-04 percentage points
Wave resistivity, no image: 2.49e-08 ohm cm2
Wave resistivity, image force: 1.658e-08 ohm cm2
Heavy-doping image lowering: 0.2161 eV
Image barrier peak position: 0.2788 nm
Valley direct gap: 4 eV
Nonparabolic leading rise: 7.98 percent
Heavy-doping depletion width: 3.034 nm
Mean dopant spacing: 2.208 nm
Heavy-doping interface field: 4.358 MV/cm
checks complete
```
